# Coated depth and gap height in a wide slit: test program

```python
"""Coated depth x of a self-limiting deposition in a wide slit of gap H.
Result under test, at fixed exposure E = (mouth density n0) * (time t):
  x^2 = D H E / s0, hence x ~ H for collisionless (Knudsen) transport
  and x ~ sqrt(H) when gas collisions fix the diffusivity D.
s0: saturation density per wall area; beta: initial sticking probability;
v: mean thermal speed; k = beta v / 4: surface reaction velocity;
ell = 3 D_gas / v: transport length set by the gas diffusivity; the mean
  distance between gas collisions is shorter (425 um at 0.1 Torr).
Depth means the position of half coverage. SI units inside the program.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded

# ---------- inputs of the example (rough typical values) ----------
temperature = 573.0
mass_precursor = 72.09 * const.atomic_mass      # trimethylaluminium
mass_carrier = 28.01 * const.atomic_mass        # nitrogen
diameter_precursor, diameter_carrier = 0.60e-9, 0.37e-9
site_density = 4.0e18
sticking = 0.01
partial_pressure_torr, pulse = 0.01, 1.0
low_torr, high_torr = 0.1, 760.0
low_gaps, high_gaps = (0.2e-6, 0.4e-6), (2e-6, 4e-6)
growth_per_cycle, cycles = 0.1e-9, 100
outer_layer = 1e-3
um = 1e-6

kT = const.k * temperature
speed = np.sqrt(8 * kT / (np.pi * mass_precursor))
density = partial_pressure_torr * const.torr / kT
exposure = density * pulse
reaction_velocity = sticking * speed / 4
u_mouth = reaction_velocity * exposure / site_density
fluence = exposure * speed / (4 * site_density)


def gas_diffusivity(total_torr):
    """First-order hard-sphere binary diffusivity."""
    reduced = mass_precursor * mass_carrier / (mass_precursor + mass_carrier)
    sigma = (diameter_precursor + diameter_carrier) / 2
    total_density = total_torr * const.torr / kT
    return 3 / (8 * total_density * sigma**2) * np.sqrt(kT / (2 * np.pi * reduced))


def front_depth(gap, diffusivity):
    return np.sqrt(diffusivity * gap * exposure / site_density)


def half_coverage_depth(gap, diffusivity):
    """Quasi-steady depth for finite sticking."""
    decay = np.sqrt(diffusivity * gap / (2 * reaction_velocity))
    integral = quad(lambda u: 1 / np.sqrt(2 * (u + np.expm1(-u))),
                    np.log(2), u_mouth, limit=200)[0]
    return decay * integral


def simulate_diffusion(gap, diffusivity, length=120e-6, cells=800, steps=1500):
    """Transient gas balance with storage, coupled to wall coverage."""
    x = np.linspace(0, length, cells + 1)
    dx, dt = x[1], pulse / steps
    hop = diffusivity * dt / dx**2
    gas = np.zeros(cells + 1)
    gas[0] = 1.0
    coverage = np.zeros(cells + 1)
    bands = np.zeros((3, cells + 1))
    bands[0, 2:] = -hop
    bands[2, :-1] = -hop
    bands[2, -2] = -2 * hop
    for _ in range(steps):
        bands[1] = 1 + 2 * hop + 2 * reaction_velocity * dt / gap * (1 - coverage)
        bands[1, 0] = 1.0
        gas = solve_banded((1, 1), bands, gas)
        coverage += (reaction_velocity * density * dt / site_density
                     * gas * (1 - coverage))
    return np.interp(0.5, coverage[::-1], x[::-1])


def simulate_collisionless(gap, cell, length, steps=400):
    """Wall-to-wall flights with diffuse re-emission and evolving coverage."""
    count = int(round(length / cell))
    edges = cell * np.arange(count + 1)
    x = (edges[1:] + edges[:-1]) / 2

    def primitive(z):
        return 0.5 * z / np.sqrt(z**2 + gap**2)

    exchange = (primitive(edges[None, 1:] - x[:, None])
                - primitive(edges[None, :-1] - x[:, None]))
    direct = 0.5 - primitive(x)
    coverage = np.zeros(count)
    for _ in range(steps):
        reemitted = 1 - sticking * (1 - coverage)
        flux = np.linalg.solve(np.eye(count) - exchange * reemitted[None, :], direct)
        coverage += sticking * (1 - coverage) * flux * fluence / steps
    return np.interp(0.5, coverage[::-1], x[::-1])


def slit_ratio(gap_over_path):
    """Slit diffusivity over bulk gas diffusivity, diffuse walls."""
    def integrand(mu):
        s = gap_over_path / mu
        return 1.5 * (1 - mu**2) * (1 + np.expm1(-s) / s)
    split = min(gap_over_path, 0.5)
    return (quad(integrand, 0, split, limit=200)[0]
            + quad(integrand, split, 1, limit=200)[0])


def local_exponent(gap_over_path):
    step = 0.01
    rise = np.log(slit_ratio(gap_over_path * np.exp(step))
                  / slit_ratio(gap_over_path * np.exp(-step)))
    return 0.5 + 0.5 * rise / (2 * step)


def random_flight_ratio(gap, rng, walkers=20000, flights=300):
    """Same ratio from mean square displacement; mean free path is 1."""
    y = rng.uniform(0, gap, walkers)
    mu = rng.uniform(-1, 1, walkers)
    shift, path = np.zeros(walkers), np.zeros(walkers)
    for _ in range(flights):
        to_wall = np.where(mu > 0, gap - y, y) / np.abs(mu)
        free = rng.exponential(size=walkers)
        travel = np.minimum(to_wall, free)
        angle = rng.uniform(0, 2 * np.pi, walkers)
        shift += travel * np.sqrt(1 - mu**2) * np.cos(angle)
        path += travel
        y = np.clip(y + travel * mu, 0, gap)
        from_wall = -np.sign(mu) * np.sqrt(1 - rng.random(walkers))
        mu = np.where(to_wall < free, from_wall, rng.uniform(-1, 1, walkers))
    return 3 * np.mean(shift**2) / (2 * np.mean(path))


def exponent(depths, gaps):
    return np.log(depths[1] / depths[0]) / np.log(gaps[1] / gaps[0])


print(f"temperature {temperature:.0f} K, mean speed {speed:.1f} m/s")
print(f"partial pressure {partial_pressure_torr} Torr, pulse {pulse} s")
print(f"exposure {partial_pressure_torr * pulse:.3f} Torr s = {exposure:.3e} s/m^3")
print(f"site density {site_density / 1e18:.1f} nm^-2, sticking {sticking}")
print(f"collision diameters {diameter_precursor*1e9:.2f}, {diameter_carrier*1e9:.2f} nm")
print(f"reaction velocity k {reaction_velocity:.4f} m/s")
print(f"u0 = kE/s0 {u_mouth:.2f}, fluence E v/(4 s0) {fluence:.1f}")

path_length, bulk = {}, {}
for torr in (low_torr, high_torr):
    bulk[torr] = gas_diffusivity(torr)
    path_length[torr] = 3 * bulk[torr] / speed
    print(f"total {torr} Torr: D_gas {bulk[torr]*1e4:.4g} cm^2/s, "
          f"ell {path_length[torr]/um:.4g} um")

# ---------- diffusion model, transient simulation against formulas ----------
for name, gaps, diffusivities, expected in (
        ("hydraulic Knudsen", low_gaps, [2 * h * speed / 3 for h in low_gaps], 1.0),
        ("gas diffusion", high_gaps, [bulk[high_torr]] * 2, 0.5)):
    simulated = []
    for gap, diffusivity in zip(gaps, diffusivities):
        depth = simulate_diffusion(gap, diffusivity)
        formula = half_coverage_depth(gap, diffusivity)
        front = front_depth(gap, diffusivity)
        decay = np.sqrt(diffusivity * gap / (2 * reaction_velocity))
        # first-order time stepping and finite cells allow 2 percent
        assert abs(depth / formula - 1) < 0.02
        assert abs(formula / front - 1) < 0.04
        simulated.append(depth)
        print(f"{name}, gap {gap/um:.1f} um: D {diffusivity*1e4:.4f} cm^2/s, "
              f"lambda {decay/um:.2f} um")
        print(f"  depth: front law {front/um:.2f}, finite sticking "
              f"{formula/um:.2f}, simulated {depth/um:.2f} um")
    slope = exponent(simulated, gaps)
    assert abs(slope - expected) < 0.01
    print(f"  simulated depth ratio {simulated[1]/simulated[0]:.3f}, "
          f"exponent {slope:.3f}")

# ---------- collisionless slit, same absolute cell size for both gaps ----------
ballistic = [simulate_collisionless(h, 0.2e-6, 230 * h) for h in low_gaps]
slope = exponent(ballistic, low_gaps)
assert abs(slope - 1) < 0.03        # cells are as wide as the smaller gap;
                                    # finer cells give 26.6 and 53.2 um
for gap, depth in zip(low_gaps, ballistic):
    print(f"collisionless slit, gap {gap/um:.1f} um: depth {depth/um:.2f} um, "
          f"depth/gap {depth/gap:.1f}")
print(f"  depth ratio {ballistic[1]/ballistic[0]:.3f}, exponent {slope:.3f}")
hydraulic = half_coverage_depth(low_gaps[1], 2 * low_gaps[1] * speed / 3)
assert ballistic[1] > 1.1 * hydraulic
print(f"  collisionless / hydraulic depth at larger gap {ballistic[1]/hydraulic:.3f}")

# ---------- diffusivity of a slit with gas collisions ----------
rng = np.random.default_rng(7)
for ratio in (0.1, 1.0, 10.0):
    sampled, formula = random_flight_ratio(ratio, rng), slit_ratio(ratio)
    assert abs(sampled / formula - 1) < 0.04    # sampling error about 1 percent
    print(f"H/ell {ratio}: D/D_gas formula {formula:.4f}, random flights {sampled:.4f}")
small, large = 1e-3, 100.0
log_factor = np.log(1 / small) + 1 - np.euler_gamma
assert abs(slit_ratio(small) / (0.75 * small * log_factor) - 1) < 0.01
assert abs(local_exponent(small) - (1 - 0.5 / log_factor)) < 0.003
assert abs(slit_ratio(large) - (1 - 3 / (8 * large))) < 1e-6
assert abs(local_exponent(large) - 0.5) < 0.005
for ratio in (0.001, 0.01, 0.1, 1.0, 10.0, 100.0):
    print(f"H/ell {ratio}: local exponent for x >> ell {local_exponent(ratio):.3f}")

# ---------- size of neglected effects ----------
print(f"low pressure, larger gap: depth/ell {ballistic[1]/path_length[low_torr]:.4f}")
corrected = []
for gap in high_gaps:
    ratio = gap / path_length[high_torr]
    depth = half_coverage_depth(gap, bulk[high_torr] * slit_ratio(ratio))
    corrected.append(depth)
    print(f"760 Torr, gap {gap/um:.0f} um: H/ell {ratio:.1f}, "
          f"depth with wall collisions {depth/um:.2f} um")
print(f"  exponent with wall collisions {exponent(corrected, high_gaps):.3f}")
gap = high_gaps[1]
print(f"stored gas / wall capacity, 4 um gap {density*gap/(2*site_density):.2e}")
print(f"cross-gap number kH/(2D), 4 um gap {reaction_velocity*gap/(2*bulk[high_torr]):.3f}")
narrowing = 2 * growth_per_cycle * cycles
print(f"narrowing after {cycles} cycles at {growth_per_cycle*1e9:.1f} nm per cycle: "
      f"{narrowing*1e9:.0f} nm")
print(f"  fraction of 0.2 um gap {narrowing/low_gaps[0]:.3f}")

# outer resistance: strip sink in a half-plane, from its line-source integral;
# the surface around the mouth is taken as inert or already saturated, since a
# bare reactive one would consume most of the exposure and cut the depth far more
outer_log = np.log(4 * outer_layer / gap)
source_average = quad(lambda a: np.log(np.hypot(outer_layer, gap / 2 * np.sin(a))
                                       / (gap / 2 * np.sin(a))),
                      0, np.pi / 2)[0] * 2 / np.pi
assert abs(source_average / outer_log - 1) < 1e-4
extra = gap / np.pi * outer_log
front = front_depth(gap, bulk[high_torr])
reduced_depth = np.sqrt(front**2 + extra**2) - extra
print(f"outer gas layer {outer_layer*1e3:.0f} mm, inert outer surface, 4 um gap: extra length {extra/um:.2f} um")
print(f"  front depth {front/um:.2f} um falls to {reduced_depth/um:.2f} um")
print("checks complete")
```

Output:

```
temperature 573 K, mean speed 410.2 m/s
partial pressure 0.01 Torr, pulse 1.0 s
exposure 0.010 Torr s = 1.685e+20 s/m^3
site density 4.0 nm^-2, sticking 0.01
collision diameters 0.60, 0.37 nm
reaction velocity k 1.0256 m/s
u0 = kE/s0 43.21, fluence E v/(4 s0) 4320.9
total 0.1 Torr: D_gas 1834 cm^2/s, ell 1341 um
total 760.0 Torr: D_gas 0.2413 cm^2/s, ell 0.1765 um
hydraulic Knudsen, gap 0.2 um: D 0.5470 cm^2/s, lambda 2.31 um
  depth: front law 21.47, finite sticking 20.85, simulated 20.85 um
hydraulic Knudsen, gap 0.4 um: D 1.0939 cm^2/s, lambda 4.62 um
  depth: front law 42.94, finite sticking 41.69, simulated 41.69 um
  simulated depth ratio 2.000, exponent 1.000
gas diffusion, gap 2.0 um: D 0.2413 cm^2/s, lambda 4.85 um
  depth: front law 45.09, finite sticking 43.79, simulated 43.79 um
gas diffusion, gap 4.0 um: D 0.2413 cm^2/s, lambda 6.86 um
  depth: front law 63.77, finite sticking 61.93, simulated 61.92 um
  simulated depth ratio 1.414, exponent 0.500
collisionless slit, gap 0.2 um: depth 26.84 um, depth/gap 134.2
collisionless slit, gap 0.4 um: depth 53.32 um, depth/gap 133.3
  depth ratio 1.986, exponent 0.990
  collisionless / hydraulic depth at larger gap 1.279
H/ell 0.1: D/D_gas formula 0.2091, random flights 0.2079
H/ell 1.0: D/D_gas formula 0.6839, random flights 0.6969
H/ell 10.0: D/D_gas formula 0.9625, random flights 0.9637
H/ell 0.001: local exponent for x >> ell 0.932
H/ell 0.01: local exponent for x >> ell 0.901
H/ell 0.1: local exponent for x >> ell 0.831
H/ell 1.0: local exponent for x >> ell 0.663
H/ell 10.0: local exponent for x >> ell 0.519
H/ell 100.0: local exponent for x >> ell 0.502
low pressure, larger gap: depth/ell 0.0398
760 Torr, gap 2 um: H/ell 11.3, depth with wall collisions 43.06 um
760 Torr, gap 4 um: H/ell 22.7, depth with wall collisions 61.41 um
  exponent with wall collisions 0.512
stored gas / wall capacity, 4 um gap 8.43e-05
cross-gap number kH/(2D), 4 um gap 0.085
narrowing after 100 cycles at 0.1 nm per cycle: 20 nm
  fraction of 0.2 um gap 0.100
outer gas layer 1 mm, inert outer surface, 4 um gap: extra length 8.80 um
  front depth 63.77 um falls to 55.58 um
checks complete
```
